# Why E' and A1' Raman lines of MoS2 differ in circular polarisation: verification in Python

```python
# RESULT UNDER TEST: in backscattering from monolayer MoS2 (point group D3h),
# the A1' phonon keeps the photon spin about a FIXED axis z, the E' phonon
# reverses it.  True helicity (spin along the direction of travel) does the
# opposite, because the direction of travel is reversed.
# Symbols: e_plus, e_minus = (1, +-i, 0)/sqrt(2), time factor exp(-i w t);
# R = Raman tensor = derivative of the polarisability volume (angstrom^3)
# with respect to a mass-weighted normal coordinate (angstrom sqrt(u));
# amplitude = conj(e_scattered) . R . e_incident.
# The tensors come from a spring model and a bond-polarisability model.
import numpy as np
from scipy.constants import c, h, e as q_e, physical_constants

amu = physical_constants["atomic mass constant"][0]

# ---- inputs: rough MoS2 geometry, round model parameters ----
lattice_a = 3.16        # angstrom
half_height = 1.56      # angstrom, Mo plane to S plane
mass_mo, mass_s = 95.95, 32.06      # u
k_bond, k_ss = 194.0, 32.0          # N/m, Mo-S and vertical S-S springs
gamma0 = 1.5            # angstrom^3, bond anisotropy (along minus across)
gamma1 = 3.0            # angstrom^2, its derivative with bond length
perp1 = 0.2             # angstrom^2, derivative of transverse polarisability
wavelength = 1064.0     # nm
exciton = 1.9           # eV, rough
bond_length = np.hypot(lattice_a / np.sqrt(3), half_height)

e_plus = np.array([1, 1j, 0]) / np.sqrt(2)
e_minus = e_plus.conj()
masses = np.repeat([mass_mo, mass_s, mass_s], 3)


def rot_z(angle):
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, -si, 0], [si, co, 0], [0, 0, 1.0]])


def rot_y(angle):
    co, si = np.cos(angle), np.sin(angle)
    return np.array([[co, 0, si], [0, 1.0, 0], [-si, 0, co]])


def make_bonds(strain=0.0):
    """Six Mo-to-S vectors and the S sublattice (1 upper, 2 lower)."""
    out = []
    for sub, sign in ((1, 1), (2, -1)):
        for angle in np.radians([90, 210, 330]):
            rad = lattice_a / np.sqrt(3)
            out.append((np.array([(1 + strain) * rad * np.cos(angle),
                                  rad * np.sin(angle),
                                  sign * half_height]), sub))
    return out


def phonons(bonds):
    """Zone-centre wavenumbers (1/cm) and mass-weighted eigenvectors."""
    hess = np.zeros((9, 9))
    for vec, sub in bonds:
        n = vec / np.linalg.norm(vec)
        g = np.zeros(9)
        g[:3] = -n
        g[3 * sub:3 * sub + 3] = n
        hess += k_bond * np.outer(g, g)
    g = np.zeros(9)
    g[5], g[8] = 1, -1
    hess += k_ss * np.outer(g, g)
    w2, vecs = np.linalg.eigh(hess / np.sqrt(np.outer(masses, masses)) / amu)
    return np.sqrt(np.abs(w2)) / (2 * np.pi * c) / 100, vecs


def polarisability(bonds, disp):
    """Cell polarisability volume up to a constant isotropic part."""
    total = np.zeros((3, 3))
    for vec, sub in bonds:
        b = vec + disp[3 * sub:3 * sub + 3] - disp[:3]
        r = np.linalg.norm(b)
        stretch = r - bond_length
        total += perp1 * stretch * np.eye(3)
        total += (gamma0 + gamma1 * stretch) * np.outer(b, b) / r**2
    return total


def raman(bonds, mode, step=1e-3):
    disp = step * mode / np.sqrt(masses)
    return (polarisability(bonds, disp)
            - polarisability(bonds, -disp)) / (2 * step)


def amplitude(e_out, tensor, e_in):
    return e_out.conj() @ tensor @ e_in


def intensity(e_out, tensors, e_in):
    return sum(abs(amplitude(e_out, t, e_in))**2 for t in tensors)


# ---- phonons and their symmetry labels ----
bonds = make_bonds()
freq, vecs = phonons(bonds)
assert np.all(freq[:3] < 1e-2) and np.all(freq[3:] > 100)
c3 = np.kron(np.eye(3), rot_z(2 * np.pi / 3))
swap = np.array([[1, 0, 0], [0, 0, 1], [0, 1, 0]])
sigma_h = np.kron(swap, np.diag([1, 1, -1]))
sigma_v = np.kron(np.eye(3), np.diag([-1, 1, 1]))
names = {(1, 1, 1, 1): "A1'", (1, 1, -1, 1): "A2''",
         (2, -1, 2, 0): "E'", (2, -1, -2, 0): "E''"}
sets, wavenumber = {}, {}
i = 3
while i < 9:
    members = [j for j in range(3, 9) if abs(freq[j] - freq[i]) < 1e-3]
    u = vecs[:, members]
    traces = [np.trace(u.T @ op @ u) for op in (c3, sigma_h, sigma_v)]
    assert np.allclose(traces, np.round(traces), atol=1e-7)
    key = (len(members),) + tuple(int(round(t)) for t in traces)
    sets[names[key]] = u
    wavenumber[names[key]] = freq[i]
    i += len(members)
assert set(sets) == {"A1'", "A2''", "E'", "E''"}

# ---- Raman tensors, with the E' pair aligned to x and y ----
proj_e = sets["E'"] @ sets["E'"].T
pair = []
for axis in (0, 1):
    guide = np.zeros(9)
    guide[3 + axis] = guide[6 + axis] = 1
    v = proj_e @ guide
    pair.append(v / np.linalg.norm(v))
assert abs(pair[0] @ pair[1]) < 1e-8
tensor_x, tensor_y = (raman(bonds, v) for v in pair)
breath = sets["A1'"][:, 0] * np.sign(sets["A1'"][5, 0])
tensor_a = raman(bonds, breath)
a_val, b_val, d_val = tensor_a[0, 0], tensor_a[2, 2], tensor_y[0, 0]
assert np.allclose(tensor_a, np.diag([a_val, a_val, b_val]), atol=1e-7)
assert np.allclose(tensor_y, np.diag([d_val, -d_val, 0]), atol=1e-7)
assert np.allclose(tensor_x, d_val * np.array([[0, 1, 0], [1, 0, 0],
                                             [0, 0, 0]]), atol=1e-7)
assert min(abs(a_val), abs(d_val)) > 0.05

# closed forms of a and d against the numerical derivatives
rho = lattice_a / np.sqrt(3) / bond_length
zeta = half_height / bond_length
turn = gamma1 - 2 * gamma0 / bond_length
d_unit = -1.5 * rho**3 * turn
a_unit = 6 * zeta * perp1 + 3 * zeta * rho**2 * turn
rel_e = np.sqrt(1 / (2 * mass_s) + 1 / mass_mo)
rel_a = 1 / np.sqrt(2 * mass_s)
assert abs(d_unit * rel_e - d_val) < 1e-6
assert abs(a_unit * rel_a - a_val) < 1e-6

# ---- circular selection rules ----
tensors = {"A1'": [tensor_a], "E'": [tensor_x, tensor_y]}
for name in ("E''", "A2''"):
    tensors[name] = [raman(bonds, v) for v in sets[name].T]
same = {n: intensity(e_plus, t, e_plus) for n, t in tensors.items()}
flip = {n: intensity(e_minus, t, e_plus) for n, t in tensors.items()}
assert flip["A1'"] < 1e-12 and abs(same["A1'"] - a_val**2) < 1e-8
assert same["E'"] < 1e-12 and abs(flip["E'"] - 2 * d_val**2) < 1e-8
for name in ("E''", "A2''"):
    assert same[name] + flip[name] < 1e-12
assert np.isclose(amplitude(e_minus, tensor_x, e_plus), 1j * d_val, atol=1e-7)
assert np.isclose(amplitude(e_minus, tensor_y, e_plus), d_val, atol=1e-7)
for t in tensors["E'"]:     # each partner alone reverses the spin
    assert abs(amplitude(e_plus, t, e_plus)) < 1e-7
    assert abs(amplitude(e_minus, t, e_minus)) < 1e-7

# linear polarisation: E' equal in both channels, A1' parallel only
for angle in (0.0, 0.37, 1.1):
    par = rot_z(angle)[:, 0]
    cross = rot_z(angle)[:, 1]
    lin_par = intensity(par, tensors["E'"], par)
    lin_cross = intensity(cross, tensors["E'"], par)
    assert abs(lin_par - d_val**2) < 1e-8
    assert abs(lin_cross - d_val**2) < 1e-8
    assert intensity(cross, [tensor_a], par) < 1e-12

# ---- general complex in-plane tensor, not assumed symmetric ----
rng = np.random.default_rng(4)
general = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
p2, m2 = e_plus[:2], e_minus[:2]
(xx, xy), (yx, yy) = general
assert np.isclose(amplitude(p2, general, p2), (xx + yy + 1j*(xy - yx)) / 2)
assert np.isclose(amplitude(m2, general, p2), (xx - yy + 1j*(xy + yx)) / 2)
turns = [rot_z(2 * np.pi * j / 3)[:2, :2] for j in range(3)]
group = turns + [g @ np.diag([-1, 1]) for g in turns]
characters = {"A1": [1] * 6, "A2": [1, 1, 1, -1, -1, -1],
              "E": [2, -1, -1, 0, 0, 0]}
part = {n: ch[0] / 6 * sum(x * g @ general @ g.T for x, g in zip(ch, group))
        for n, ch in characters.items()}
assert np.allclose(sum(part.values()), general)
e_kept = max(abs(amplitude(v, part["E"], v)) for v in (p2, m2))
assert e_kept < 1e-12 and abs(amplitude(m2, part["E"], p2)) > 1e-2
assert np.allclose(part["A1"], part["A1"][0, 0] * np.eye(2))
assert np.allclose(part["A2"], -part["A2"].T)
assert abs(part["A2"][0, 1]) > 1e-2
assert abs(amplitude(m2, part["A2"], p2)) < 1e-12

# ---- sense of rotation and true helicity ----
times = np.linspace(0, 1, 20)
field = np.real(np.outer(np.exp(-1j * times), e_plus))
assert np.all(np.diff(np.arctan2(field[:, 1], field[:, 0])) > 0)


def helicity(pol, direction):
    pol = pol / np.linalg.norm(pol)
    return np.vdot(pol, 1j * np.cross(direction, pol)).real


up = np.array([0, 0, 1.0])
hel_in = helicity(e_plus, -up)
hel_a = helicity(tensor_a @ e_plus, up)
hel_e = [helicity(t @ e_plus, up) for t in tensors["E'"]]
assert np.isclose(hel_a, -hel_in) and np.allclose(hel_e, hel_in)

# ---- pseudo-angular momentum of the phonon made in plus -> minus ----
created = sum(amplitude(e_minus, t, e_plus) * v
              for t, v in zip(tensors["E'"], pair))
phase = np.vdot(created, c3 @ created) / np.vdot(created, created)
assert abs(abs(phase) - 1) < 1e-7
phonon_l = -np.angle(phase) / (2 * np.pi / 3)
photon_loss = sum(np.vdot(v, 1j * np.cross(v, up)).real * s
                  for v, s in ((e_plus, -1), (e_minus, 1)))
lattice_share = photon_loss - phonon_l
assert np.isclose(phonon_l, -1, atol=1e-6)
assert np.isclose(lattice_share, 3, atol=1e-6)


# ---- one quarter-wave plate crossed on the way in and on the way out ----
def plate(retardance):
    r45 = rot_z(np.pi / 4)[:2, :2]
    return r45 @ np.diag([1, np.exp(1j * retardance)]) @ r45.T


def parallel_share(ts):
    w = plate(np.pi / 2)
    outs = [w.T @ t[:2, :2] @ w @ np.array([1, 0]) for t in ts]
    return (sum(abs(o[0])**2 for o in outs)
            / sum(np.vdot(o, o).real for o in outs))


share_a, share_e = parallel_share([tensor_a]), parallel_share(tensors["E'"])
assert share_a < 1e-10 and abs(share_e - 1) < 1e-10
plate_error = 0.01      # waves
wrong = plate(np.pi / 2 + 2 * np.pi * plate_error) @ np.array([1, 0])
plate_leak = abs(np.vdot(p2, wrong))**2
assert np.isclose(plate_leak, np.sin(np.pi * plate_error)**2)


# ---- wrong-spin share collected by a lens from an on-axis dipole ----
def lens_leak(aperture):
    c0 = np.sqrt(1 - aperture**2)
    x, wt = np.polynomial.legendre.leggauss(12)
    bad = total = 0.0
    for cos_t, weight in zip((1 + c0) / 2 + (1 - c0) / 2 * x, wt):
        for phi in np.arange(8) * np.pi / 4:
            theta = np.arccos(cos_t)
            s = rot_z(phi) @ rot_y(theta) @ up
            far = e_plus - s * (s @ e_plus)
            flat = rot_z(phi) @ rot_y(-theta) @ rot_z(-phi) @ far
            bad += weight * abs(np.vdot(e_minus, flat))**2
            total += weight * np.vdot(flat, flat).real
    formula = (1 - c0)**3 / 3 / (2 * (1 - c0) + 2 * (1 - c0**3) / 3)
    assert np.isclose(bad / total, formula, rtol=1e-8)
    return bad / total


leak_half, leak_high = lens_leak(0.5), lens_leak(0.9)


# ---- uniaxial strain breaks the threefold axis ----
# Strain along x at fixed layer height; the atoms are not relaxed within the
# cell, and the tension of the stretched springs is left out. The leak and the
# splitting depend on these choices.
def strain_leak(strain):
    bs = make_bonds(strain)
    f, u = phonons(bs)
    overlap = np.sum((proj_e @ u)**2, axis=0)
    chosen = np.argsort(overlap)[-2:]
    ts = [raman(bs, u[:, j]) for j in chosen]
    kept, turned = (intensity(v, ts, e_plus) for v in (e_plus, e_minus))
    return kept / (kept + turned), abs(f[chosen[0]] - f[chosen[1]])


strain_ratio = strain_leak(1e-3)[0] / strain_leak(5e-4)[0]
assert 3.7 < strain_ratio < 4.3     # quadratic, with a small cubic term
leak_strain, splitting = strain_leak(0.01)

# ---- sizes of the remaining neglected quantities ----
q_ratio = (2 * 0.5 * 2 * np.pi / wavelength
           / (4 * np.pi / (3 * lattice_a / 10)))
layer_phase = 2 * np.pi * 2 * half_height / 10 / wavelength
photon_ev = h * c / (wavelength * 1e-9) / q_e
phonon_mev = {n: h * c * 100 * w / q_e * 1000 for n, w in wavenumber.items()}
detuning = exciton - photon_ev
assert detuning > 0 and q_ratio < 0.01 and layer_phase < 0.01

print(f"lattice constant {lattice_a} A, Mo-S plane distance {half_height} A")
print(f"Mo-S bond length {bond_length:.3f} A; rho {rho:.4f}, zeta {zeta:.4f}")
print(f"masses Mo {mass_mo} u, S {mass_s} u")
print(f"springs Mo-S {k_bond} N/m, S-S {k_ss} N/m")
print(f"bond anisotropy gamma {gamma0} A^3, gamma' {gamma1} A^2")
print(f"transverse derivative p' {perp1} A^2")
print(f"gamma' - 2 gamma/r = {turn:.4f} A^2")
for n in ("E''", "E'", "A1'", "A2''"):
    print(f"{n} phonon: {wavenumber[n]:.1f} 1/cm = {phonon_mev[n]:.2f} meV")
print(f"d per unit relative displacement: {d_unit:.4f} A^2")
print(f"a per unit S displacement: {a_unit:.4f} A^2")
print(f"relative displacement per E' coordinate: {rel_e:.4f} u^-1/2")
print(f"S displacement per A1' coordinate: {rel_a:.4f} u^-1/2")
print(f"tensor elements a {a_val:.4f}, b {b_val:.4f}, d {d_val:.4f} A^2 u^-1/2")
print("intensities |e* R e|^2 in A^4/u, sigma+ incident:")
for n in ("A1'", "E'"):
    print(f"  {n}: to sigma+ {same[n]:.5f}, to sigma- {flip[n]:.5f}")
print(f"E' linear: parallel {lin_par:.5f}, crossed {lin_cross:.5f} A^4/u")
print(f"true helicity: incident {hel_in:+.0f}, after A1' {hel_a:+.0f}, "
      f"after E' {hel_e[0]:+.0f}")
print(f"sigma+ to sigma-: light gives up {photon_loss:+.0f} hbar")
print(f"  phonon pseudo-angular momentum {phonon_l:+.0f}, "
      f"difference {lattice_share:+.0f}")
print(f"common wave plate, share parallel to laser: A1' {share_a:.3f}, "
      f"E' {share_e:.3f}")
print(f"incident wrong-spin share, plate error {plate_error} wave: {plate_leak:.2e}")
print(f"wrong-spin share, collection only, NA 0.5: {leak_half:.2e}")
print(f"wrong-spin share, collection only, NA 0.9: {leak_high:.2e}")
print(f"E' spin-kept share at 1 % x strain, unrelaxed: {leak_strain:.2e}")
print(f"E' splitting at 1 % x strain, unrelaxed: {splitting:.2f} 1/cm")
print(f"strain leak ratio on doubling a small strain: {strain_ratio:.2f}")
print(f"laser {wavelength:.0f} nm = {photon_ev:.3f} eV")
print(f"detuning from rough {exciton} eV exciton: {detuning:.3f} eV")
print(f"E' phonon energy / detuning: "
      f"{phonon_mev[chr(69) + chr(39)] / 1000 / detuning:.3f}")
print(f"largest in-plane q (NA 0.5) / distance to K: {q_ratio:.1e}")
print(f"optical phase across the layer: {layer_phase:.1e} rad")
print("all tests passed")
```

Output:

```
lattice constant 3.16 A, Mo-S plane distance 1.56 A
Mo-S bond length 2.400 A; rho 0.7600, zeta 0.6499
masses Mo 95.95 u, S 32.06 u
springs Mo-S 194.0 N/m, S-S 32.0 N/m
bond anisotropy gamma 1.5 A^3, gamma' 3.0 A^2
transverse derivative p' 0.2 A^2
gamma' - 2 gamma/r = 1.7502 A^2
E'' phonon: 298.3 1/cm = 36.99 meV
E' phonon: 385.3 1/cm = 47.77 meV
A1' phonon: 405.0 1/cm = 50.21 meV
A2'' phonon: 465.9 1/cm = 57.77 meV
d per unit relative displacement: -1.1526 A^2
a per unit S displacement: 2.7510 A^2
relative displacement per E' coordinate: 0.1613 u^-1/2
S displacement per A1' coordinate: 0.1249 u^-1/2
tensor elements a 0.3436, b 1.0659, d -0.1859 A^2 u^-1/2
intensities |e* R e|^2 in A^4/u, sigma+ incident:
  A1': to sigma+ 0.11803, to sigma- 0.00000
  E': to sigma+ 0.00000, to sigma- 0.06913
E' linear: parallel 0.03457, crossed 0.03457 A^4/u
true helicity: incident -1, after A1' +1, after E' -1
sigma+ to sigma-: light gives up +2 hbar
  phonon pseudo-angular momentum -1, difference +3
common wave plate, share parallel to laser: A1' 0.000, E' 1.000
incident wrong-spin share, plate error 0.01 wave: 9.87e-04
wrong-spin share, collection only, NA 0.5: 1.60e-03
wrong-spin share, collection only, NA 0.9: 3.44e-02
E' spin-kept share at 1 % x strain, unrelaxed: 2.48e-03
E' splitting at 1 % x strain, unrelaxed: 2.75 1/cm
strain leak ratio on doubling a small strain: 4.00
laser 1064 nm = 1.165 eV
detuning from rough 1.9 eV exciton: 0.735 eV
E' phonon energy / detuning: 0.065
largest in-plane q (NA 0.5) / distance to K: 4.5e-04
optical phase across the layer: 1.8e-03 rad
all tests passed
```
